# Thermal runaway of a uniformly heated dielectric at fixed voltage: a numerical check

```python
# Result under test: a plate with conductivity sigma0*exp(a*rise), heated by a
# fixed field and cooled linearly at two faces, has a steady state only up to
#     E_c = sqrt(2 h / (e a sigma0 d)),   where the steady rise is 1/a.
# rise: temperature above ambient (K); a: growth coefficient (1/K);
# sigma0: conductivity at ambient (S/cm); h: cooling per face (W/cm2/K);
# d: thickness (cm); G = 2h/d: loss per volume and kelvin (W/cm3/K);
# C: heat capacity per volume (J/cm3/K); tau = C/G: cooling time (s).
# Material inputs are rough typical values for a NiO ceramic plate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

k_ev = const.k / const.e
ambient = 300.0
activation = 0.5
sigma0 = 1e-7
thickness = 0.1
side = 2.0
h = 1e-3
C = 4.0
heat_conduction = 0.2
eps_optical = 5.0
eps_static = 12.0
mobility = 1.0
electronic_breakdown = 1e6      # V/cm, rough thin-film scale; millimetre ceramics fail nearer a tenth of it

a = activation / (k_ev * ambient**2)
G = 2 * h / thickness
tau = C / G
E_c = np.sqrt(2 * h / (np.e * a * sigma0 * thickness))
V_c = E_c * thickness


def evolve(field, start, duration, growth=a, sigma=sigma0, loss=G):
    """Integrate the energy balance; stop if growth*rise reaches 20."""
    def rate(t, y):
        heating = sigma * field**2 * np.exp(np.minimum(growth * y, 60.0))
        return (heating - loss * y) / C

    def escape(t, y):
        return growth * y[0] - 20.0
    escape.terminal = True
    sol = solve_ivp(rate, (0.0, duration), [start], method="LSODA",
                    events=escape, rtol=1e-10, atol=1e-10)
    assert sol.status >= 0
    return sol.y[0, -1], sol.t[-1], sol.status == 1


# Critical field from the time evolution alone, for three parameter sets
threshold_fields = []
for d_case, a_case, s_case in [(thickness, a, sigma0),
                               (2 * thickness, a, sigma0),
                               (0.05, 0.03, 4e-8)]:
    loss_case = 2 * h / d_case
    low, high = 100.0, 10000.0
    for _ in range(34):
        middle = 0.5 * (low + high)
        escaped = evolve(middle, 0.0, 3000 * C / loss_case,
                         a_case, s_case, loss_case)[2]
        if escaped:
            high = middle
        else:
            low = middle
    formula = np.sqrt(2 * h / (np.e * a_case * s_case * d_case))
    assert abs(low / formula - 1) < 1e-5
    threshold_fields.append(low)
voltage_ratio = 2 * threshold_fields[1] / threshold_fields[0]
assert abs(voltage_ratio - np.sqrt(2)) < 1e-4

# The steady rise approaches 1/a as the field approaches the threshold
near_rise = evolve(E_c * (1 - 1e-5), 0.0, 5000 * tau)[0]
assert abs(a * near_rise - 1) < 0.01

# Two steady rises below threshold, and the role of the upper one
E_safe = 900.0
x = a * sigma0 * E_safe**2 / G
lower = -lambertw(-x, 0).real / a
upper = -lambertw(-x, -1).real / a
settled = evolve(E_safe, 0.0, 200 * tau)[0]
assert abs(settled - lower) < 1e-5
returned, _, escaped = evolve(E_safe, 0.97 * upper, 200 * tau)
assert 0.97 * upper > 1 / a
assert not escaped and abs(returned - lower) < 1e-5
assert evolve(E_safe, 1.03 * upper, 200 * tau)[2]

# Growth or decay rate of a small deviation from each steady rise
for root in (lower, upper):
    deviation = 1e-3
    final = evolve(E_safe, root + deviation, tau)[0]
    measured_rate = np.log((final - root) / deviation)
    assert abs(measured_rate - (a * root - 1)) < 1e-3

# Algebraic approach exactly at the threshold
late_rise = evolve(E_c, 0.0, 1e4 * tau)[0]
assert abs((1 - a * late_rise) * 1e4 / 2 - 1) < 0.02


def exponential_law(field, rise):
    return sigma0 * np.exp(a * rise)


def arrhenius_law(field, rise):
    return sigma0 * np.exp(activation / k_ev
                           * (1 / ambient - 1 / (ambient + rise)))


def barrier_lowering(field):
    """Poole-Frenkel lowering in eV for a field in V/cm."""
    return np.sqrt(const.e * 100 * field
                   / (np.pi * const.epsilon_0 * eps_optical))  / np.sqrt(1.0)


# Escape along the field only; averaging over directions weakens the effect
def frenkel_factor(field, rise):
    return np.exp(barrier_lowering(field) / (k_ev * (ambient + rise)))


def heating_time(field, law, final_rise):
    """Time in s to heat from ambient to final_rise."""
    def inverse_rate(r):
        return C / (law(field, r) * field**2 - G * r)
    cuts = [0.0, 1 / a, 3 / a, final_rise]
    return sum(quad(inverse_rate, p, q, limit=500, epsrel=1e-10)[0]
               for p, q in zip(cuts[:-1], cuts[1:]))


# Runaway time: time evolution against the integral
E_over = 1200.0
_, escape_time, escaped = evolve(E_over, 0.0, 200 * tau)
assert escaped
assert abs(escape_time / heating_time(E_over, exponential_law, 20 / a) - 1) < 1e-5

# Slow passage just above threshold: the error stays bounded as time diverges
for excess in (1e-3, 1e-4, 1e-5):
    passage = heating_time(E_c * (1 + excess), exponential_law, 30 / a) / tau
    assert abs(passage - np.pi / np.sqrt(excess)) < 6
assert abs(passage * np.sqrt(excess) / np.pi - 1) < 0.01
time_1pc = heating_time(1.01 * E_c, exponential_law, 100.0)
estimate_1pc = np.pi * tau / np.sqrt(0.01)
time_over = heating_time(E_over, exponential_law, 100.0)
time_over_arrhenius = heating_time(E_over, arrhenius_law, 100.0)


# Slab with internal heat conduction; lengths in half thicknesses
def slab_state(c, biot):
    surface = 2 * c * np.tanh(c) / biot
    centre = surface + 2 * np.log(np.cosh(c))
    return 2 * c**2 * np.exp(-centre), centre, surface


def slab_threshold(biot):
    scale = np.sqrt(biot / 2)
    best = minimize_scalar(lambda s: -slab_state(s * scale, biot)[0] / biot,
                           bounds=(0.05, 3.0), method="bounded",
                           options={"xatol": 1e-9})
    return slab_state(best.x * scale, biot)


source, centre, surface = slab_threshold(1.0)
profile = solve_ivp(lambda z, y: [y[1], -source * np.exp(y[0])], (0, 1),
                    [centre, 0.0], rtol=1e-10, atol=1e-12)
assert abs(profile.y[0, -1] - surface) < 1e-7
assert abs(profile.y[1, -1] + 1.0 * profile.y[0, -1]) < 1e-7
biot = h * (thickness / 2) / heat_conduction
source, centre, surface = slab_threshold(biot)
slab_ratio = np.sqrt(source * np.e / biot)
inner_difference = (centre - surface) / a
assert abs(slab_ratio - 1) < 1e-3


# Threshold for the conductivity and cooling laws defined here. The radiative
# case tests only the shape of the law: h exceeds the black-body value.
def turning_point(law, cooling):
    def balance_field(rise):
        return brentq(lambda f: law(f, rise) * f**2 - cooling(rise), 1.0, 1e5)
    best = minimize_scalar(lambda r: -balance_field(r), bounds=(1.0, 60.0),
                           method="bounded", options={"xatol": 1e-7})
    return best.x, balance_field(best.x)


def linear_cooling(rise):
    return G * rise


def radiative_cooling(rise):
    return G * ((ambient + rise)**4 - ambient**4) / (4 * ambient**3)


def convective_cooling(rise):
    return G * rise * (a * rise)**0.25


edge_fraction = 4 * side * thickness / (2 * side**2)


def edge_cooling(rise):
    return G * (1 + edge_fraction) * rise


def frenkel_law(field, rise):
    return exponential_law(field, rise) * frenkel_factor(field, rise)


def combined_law(field, rise):
    return arrhenius_law(field, rise) * frenkel_factor(field, rise)


base_rise, base_field = turning_point(exponential_law, linear_cooling)
assert abs(a * base_rise - 1) < 1e-3 and abs(base_field / E_c - 1) < 1e-8
variants = [
    ("Arrhenius law", arrhenius_law, linear_cooling),
    ("Poole-Frenkel", frenkel_law, linear_cooling),
    ("all radiation", exponential_law, radiative_cooling),
    ("all convection", exponential_law, convective_cooling),
    ("edge loss", exponential_law, edge_cooling),
    ("Arrh.+P-F+edges", combined_law, edge_cooling),
]
crossover_voltage = (8 / 9) * sigma0 * thickness**2 / (
    eps_static * const.epsilon_0 / 100 * mobility)

print(f"ambient temperature          {ambient:.0f} K")
print(f"activation energy            {activation:.2f} eV")
print(f"ambient conductivity         {sigma0:.1e} S/cm")
print(f"plate thickness              {thickness:.2f} cm")
print(f"plate side                   {side:.1f} cm")
print(f"cooling per face h           {h:.1e} W/cm2/K")
print(f"heat capacity C              {C:.1f} J/cm3/K")
print(f"heat conductivity            {heat_conduction:.2f} W/cm/K")
print(f"optical permittivity         {eps_optical:.0f} (relative)")
print(f"static permittivity          {eps_static:.0f} (relative)")
print(f"hole mobility, upper guess   {mobility:.1f} cm2/Vs")
print(f"loss coefficient G           {G:.4f} W/cm3/K")
print(f"cooling time tau             {tau:.0f} s")
print(f"growth coefficient a         {a:.5f} 1/K")
print(f"critical rise 1/a            {1 / a:.2f} K")
print(f"critical field               {E_c / 1e3:.4f} kV/cm")
print(f"critical field               {E_c / 1e6:.6f} MV/cm")
print(f"critical voltage             {V_c:.1f} V")
print(f"critical field, evolution    {threshold_fields[0] / 1e3:.4f} kV/cm")
print(f"voltage ratio, doubled d     {voltage_ratio:.4f}")
print(f"current density at threshold {np.e * sigma0 * E_c * 1e3:.3f} mA/cm2")
print(f"heating at threshold         {np.e * sigma0 * E_c**2:.4f} W/cm3")
print(f"safe field                   {E_safe / 1e3:.2f} kV/cm")
print(f"x at safe field              {x:.4f}")
print(f"lower steady rise            {lower:.2f} K")
print(f"upper steady rise, exp. law  {upper:.2f} K")
print(f"time to 100 K, 1% over, exp. {time_1pc:.0f} s")
print(f"passage estimate, 1% over    {estimate_1pc:.0f} s")
print(f"overload field               {E_over / 1e3:.2f} kV/cm")
print(f"time to 100 K, exponential   {time_over:.0f} s")
print(f"time to 100 K, Arrhenius     {time_over_arrhenius:.0f} s")
print("neglected effects: critical field, change, critical rise")
for name, law, cooling in variants:
    new_rise, new_field = turning_point(law, cooling)
    change = 100 * (new_field / E_c - 1)
    print(f"{name:16s} {new_field / 1e3:.3f} kV/cm {change:+.1f} % {new_rise:.1f} K")
print(f"barrier lowering at E_c      {1e3 * barrier_lowering(E_c):.1f} meV")
print(f"edge area / face area        {edge_fraction:.2f}")
print(f"Biot number                  {biot:.2e}")
print(f"field change, inner gradient {100 * (slab_ratio - 1):.4f} %")
print(f"centre minus surface         {1e3 * inner_difference:.2f} mK")
print(f"space-charge crossover       {crossover_voltage:.0f} V")
print(f"thin-film breakdown, rough   {electronic_breakdown / 1e6:.0f} MV/cm")
print(f"E_c / thin-film breakdown    {E_c / electronic_breakdown:.1e}")
print("success")
```

Printed output:

```
ambient temperature          300 K
activation energy            0.50 eV
ambient conductivity         1.0e-07 S/cm
plate thickness              0.10 cm
plate side                   2.0 cm
cooling per face h           1.0e-03 W/cm2/K
heat capacity C              4.0 J/cm3/K
heat conductivity            0.20 W/cm/K
optical permittivity         5 (relative)
static permittivity          12 (relative)
hole mobility, upper guess   1.0 cm2/Vs
loss coefficient G           0.0200 W/cm3/K
cooling time tau             200 s
growth coefficient a         0.06447 1/K
critical rise 1/a            15.51 K
critical field               1.0683 kV/cm
critical field               0.001068 MV/cm
critical voltage             106.8 V
critical field, evolution    1.0683 kV/cm
voltage ratio, doubled d     1.4142
current density at threshold 0.290 mA/cm2
heating at threshold         0.3102 W/cm3
safe field                   0.90 kV/cm
x at safe field              0.2611
lower steady rise            5.94 K
upper steady rise, exp. law  32.12 K
time to 100 K, 1% over, exp. 5658 s
passage estimate, 1% over    6283 s
overload field               1.20 kV/cm
time to 100 K, exponential   1186 s
time to 100 K, Arrhenius     1533 s
neglected effects: critical field, change, critical rise
Arrhenius law    1.098 kV/cm +2.8 % 17.4 K
Poole-Frenkel    0.887 kV/cm -17.0 % 15.8 K
all radiation    1.112 kV/cm +4.1 % 16.8 K
all convection   1.084 kV/cm +1.5 % 19.4 K
edge loss        1.120 kV/cm +4.9 % 15.5 K
Arrh.+P-F+edges  0.951 kV/cm -11.0 % 17.8 K
barrier lowering at E_c      11.1 meV
edge area / face area        0.10
Biot number                  2.50e-04
field change, inner gradient -0.0042 %
centre minus surface         1.94 mK
space-charge crossover       837 V
thin-film breakdown, rough   1 MV/cm
E_c / thin-film breakdown    1.1e-03
success
```
